**Ga self-diffusion in GaAs: where do the vapour-pressure exponents 1/4 and 1/3 come from?**

I am comparing Ga tracer diffusion in GaAs at 1173 K at the As-rich and Ga-rich limits. With the Fermi level held fixed, I expect exponents of +1/4 (vacancies) and −1/4 (interstitials) in the As₄ pressure. For a compound MX whose own doubly ionised defects set charge neutrality, I expect ±1/3 in the metal pressure. Is there a smallest model that gives both in closed form, with numbers?

**Answer**

Two sites, one Ga site (full or vacant) and one interstitial site (empty or full), give the exponents ±1/4 at fixed Fermi level. The exponents ±1/3 follow from a second model, in which the charged defect sets neutrality. The 1/4 comes from As₄ holding four As atoms. The 1/3 comes from the defect changing the Fermi level that controls it.

**1. The two-site model**

Let the vacancy carry charge −r and the interstitial +s. The sites are independent and exchange Ga atoms (chemical potential μ) and electrons (Fermi level E_F) with reservoirs. Emptying the Ga site costs G_V + μ − r·E_F. Filling the interstitial site costs G_I − μ + s·E_F. G_V and G_I are constants at fixed temperature. If v and i are the probabilities of the two defects, then

v/(1−v) = exp[−(G_V + μ − r·E_F)/kT]
i/(1−i) = exp[−(G_I − μ + s·E_F)/kT]

Equilibrium with the crystal requires μ + ¼μ(As₄) = μ(GaAs), with μ(GaAs) taken as constant at fixed T. For ideal As₄ vapour of partial pressure P, this gives μ = const − ¼kT ln P. For non-degenerate carriers, n/nᵢ = exp[(E_F − E_i)/kT] and np = nᵢ², where E_i is the intrinsic level. Hence

v/(1−v) ∝ (n/nᵢ)^r · P^(1/4)
i/(1−i) ∝ (p/nᵢ)^s · P^(−1/4)

Now let both defects be dilute (v, i ≪ 1), with hop rates and correlation factors fixed by T. The tracer coefficient is then linear in v and i:

D_Ga = D_V (n/nᵢ)^r q + D_I (p/nᵢ)^s / q, with q = (P/P°)^(1/4)

Here P° is a reference pressure. Calling the two terms A and B, the local exponent at fixed Fermi level is

d ln D_Ga / d ln P = ¼ (A − B)/(A + B)

It lies between −1/4 and +1/4, and tends to those values when one defect dominates.

**2. Numbers at fixed Fermi level**

The following are assumed parameters of a GaAs-like model, not data for GaAs:

- As₄ pressure 10⁵ Pa at the As-rich limit (also used as P°) and 0.1 Pa at the Ga-rich limit
- r = 3, s = 2
- D_V = 10⁻¹⁵ cm²/s, D_I = 10⁻¹⁷ cm²/s
- n/nᵢ = 1, or 5 with donors fixing the Fermi level

Going from the As-rich to the Ga-rich limit raises μ by 0.349 eV and divides P^(1/4) by 31.6.

n/nᵢ = 1
- As-rich: D_Ga = 1.01 × 10⁻¹⁵ cm²/s, exponent 0.245
- Ga-rich: D_Ga = 3.48 × 10⁻¹⁶ cm²/s, exponent −0.205

n/nᵢ = 5
- As-rich: D_Ga = 1.25 × 10⁻¹³ cm²/s, exponent 0.250
- Ga-rich: D_Ga = 3.97 × 10⁻¹⁵ cm²/s, exponent 0.248

In the first case the mechanism changes between the limits. D_Ga has a minimum of 2√(D_V·D_I) = 2.00 × 10⁻¹⁶ cm²/s at P = P°(D_I/D_V)² = 10.0 Pa. In the second case vacancies dominate at both limits.

**3. Let the defect set neutrality**

Take a second model, MX, with M_i²⁺ as its only charged defect and monatomic ideal metal vapour. The interstitial odds now give, for a dilute concentration c,

c ∝ P_M (nᵢ/n)²

Neutrality reads n = p + 2c. With y = n/nᵢ, and g defined as the value 2c/nᵢ would have at n = nᵢ (so g ∝ P_M), this becomes

y³ − y = g

For g ≥ 2/(3√3) the root with y > 1 is

y = (2/√3) cosh[⅓ arcosh(3√3 g/2)]

Since 2c/nᵢ = y − 1/y, differentiation gives

d ln c / d ln P_M = 1/3 + 4/[3(3y² − 1)]

This is 1 at y → 1, where the Fermi level stays intrinsic, and 1/3 at y → ∞, where n = 2c. If these interstitials carry the diffusion, D_M ∝ c has the same exponent.

Assume g = 1000 at the metal-rich limit, and let P_M fall by the factor 31.6 found above for P^(1/4):

- metal-rich: n/nᵢ = 10.0, exponent 0.338
- X-rich: n/nᵢ = 3.27, exponent 0.376

Over this range c falls by a factor of 3.35. The pure 1/3 law gives 3.16, and a fixed Fermi level gives 31.6.

For V_M²⁻ as the only charged defect, exchange n with p and P_M with 1/P_M. The cubic is the same, and p = 2[V_M²⁻] gives [V_M²⁻] ∝ P_M^(−1/3).

**4. Comparing the two statements**

They use different pressures. In GaAs, μ = const − ¼kT ln P means P_Ga ∝ P^(−1/4) for monatomic ideal Ga vapour. A P_Ga^(1/3) law is therefore a P^(−1/12) law in As₄ pressure, against P^(−1/4) for the same interstitial at fixed Fermi level.